# Gerischer's model of the 59 mV slope and the inverted region: a numerical check

```python
# RESULT UNDER TEST (Gerischer model of electron transfer at electrodes)
# Semiconductor: j = e * k_et(Delta) * n_s * c_ox. With pinned band edges the
# potential changes only n_s, so the slope is kT ln10 / e per decade; k_et
# has a maximum near Delta = lambda and then falls (inverted region).
# Metal: filled levels below the Fermi level remove the fall.
# Symbols: Delta = surface conduction edge minus redox level E0 (eV),
# lam = reorganisation energy (eV), V = band bending (V), n_s = surface
# electron density, drive = metal Fermi level minus E0 (eV).
# Energies in eV, densities in cm^-3, unless a name says SI.
import numpy as np
from scipy import constants as C
from scipy.integrate import simpson, quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

T = 298.15
kT = C.k * T / C.e
lam = 0.8
gap = 3.3
mass_e, mass_h = 0.25, 0.6
eps_r = 9.0
donors = 1e16
k_max = 1e-17                      # cm^4/s, band-edge rate at Delta = lam
c_ox = 0.01 * C.N_A / 1000         # 10 mM in cm^-3
C_H = 0.20                         # F/m^2, equals 20 uF/cm^2
V0 = 0.30
couples = [0.5, 0.8, 1.1, 1.4]
eps_SI = eps_r * C.epsilon_0
Nd_SI = donors * 1e6
ideal_slope = 1000 * kT * np.log(10)


def band_density(mass):
    return 2 * (2*np.pi*mass*C.m_e*C.k*T / C.h**2)**1.5 * 1e-6


Nc, Nv = band_density(mass_e), band_density(mass_h)
bulk_gap = kT * np.log(Nc / donors)   # bulk edge minus Fermi level


def w_ox(x):
    return np.exp(-(x - lam)**2 / (4 * lam * kT))


def w_red(x):
    return np.exp(-(x + lam)**2 / (4 * lam * kT))


# --- Gaussian level distribution from a sampled harmonic solvent
rng = np.random.default_rng(7)
stiff = np.array([0.5, 1.0, 2.0, 4.0])
shift = np.array([1.0, 0.4, 0.7, 0.3])
shift *= np.sqrt(lam / np.sum(0.5 * stiff * shift**2))
q = rng.normal(size=(400000, 4)) * np.sqrt(kT / stiff)
level = np.sum(0.5*stiff*(q - shift)**2 - 0.5*stiff*q**2, axis=1)
assert abs(level.mean() - lam) < 0.002
assert abs(level.var() / (2 * lam * kT) - 1) < 0.015
window = np.mean(np.abs(level - 0.5) < 0.05)
expected = quad(w_ox, 0.45, 0.55)[0] / np.sqrt(4*np.pi*lam*kT)
assert abs(window / expected - 1) < 0.03

# --- semiconductor: full Fermi-Dirac sums over a parabolic band
s = np.linspace(0, 7, 2001)        # energy above edge = kT s^2


def band_sum(edge_minus_fermi, weight, empty=False):
    f = expit(-(s**2 + edge_minus_fermi / kT))
    occ = 1 - f if empty else f
    return Nc * 4/np.sqrt(np.pi) * simpson(s**2 * occ * weight, x=s)


def current(V, Delta):             # cathodic partial current, A/cm^2
    total = band_sum(bulk_gap + V, w_ox(Delta + kT * s**2))
    return C.e * k_max * c_ox * total


def reverse_current(V, Delta):     # anodic, with c_red = c_ox
    total = band_sum(bulk_gap + V, w_red(Delta + kT * s**2), True)
    return C.e * k_max * c_ox * total


def k_et(Delta):                   # thermal average, cm^4/s
    boltz = s**2 * np.exp(-s**2)
    return k_max * simpson(boltz * w_ox(Delta + kT*s**2), x=s) \
        / simpson(boltz, x=s)


def k_closed(Delta):
    return k_max * (2*lam/(lam + Delta))**1.5 * w_ox(Delta)


slopes = []
for D in couples:
    slope = 100 / np.log10(current(0.25, D) / current(0.35, D))
    slopes.append(slope)
    assert abs(slope / ideal_slope - 1) < 1e-4
    n_s = donors * np.exp(-V0 / kT)
    assert abs(current(V0, D)/(C.e*k_et(D)*n_s*c_ox) - 1) < 1e-4
    assert abs(k_et(D) / k_closed(D) - 1) < 0.06   # order kT/lam left out
    ratio = current(V0, D) / reverse_current(V0, D)
    assert abs(np.log(ratio) - (D - bulk_gap - V0) / kT) < 1e-6
    assert abs(reverse_current(0.25, D)/reverse_current(0.35, D) - 1) < 1e-5
peak = minimize_scalar(lambda D: -k_et(D)/k_max, bounds=(0.5, 1.1),
                       method='bounded', options={'xatol': 1e-7}).x
assert abs(peak - (lam - 1.5 * kT)) < 0.002
k_list = [k_et(D) for D in couples]
assert k_list[0] < k_list[1] > k_list[2] > k_list[3]


# --- metal: flat density of levels, filled down to a given depth
def metal(drive, depth=5.0, smear=False):
    e = np.linspace(-depth, 2.0, 14001)
    f = expit(-e / kT)
    occ = f * (1 - f) / kT if smear else f
    return simpson(occ * w_ox(e + drive), x=e) / np.sqrt(4*np.pi*lam*kT)


assert np.all(np.diff([metal(d) for d in np.arange(0, 1.81, 0.1)]) > 0)
h = 5e-4
for d in (0.3, 0.8, 1.2):          # derivative is the smeared Marcus bell
    num = (metal(d + h) - metal(d - h)) / (2 * h)
    assert abs(num / metal(d, smear=True) - 1) < 2e-3
assert abs(metal(lam) - 0.5) < 1e-6
assert abs(np.log(metal(0.3) / metal(-0.3)) - 0.3 / kT) < 1e-5


def metal_slope(d):
    return 2000 * h / np.log10(metal(d + h) / metal(d - h))


assert abs(metal_slope(0) / (2 * ideal_slope) - 1) < 1e-4
shallow_peak = {}
for W in (0.5, 1.0):               # shallow filled band: inversion returns
    shallow_peak[W] = minimize_scalar(
        lambda d: -metal(d, W), bounds=(lam, lam + W), method='bounded').x
    assert abs(shallow_peak[W] - (lam + W / 2)) < 0.02
    assert metal(lam + W + 0.3, W) < 0.5 * metal(shallow_peak[W], W)


# --- valence band as a second source of electrons
def valence_rate(Delta, Eg):       # per acceptor density, cm/s
    r = np.linspace(0, 1.8, 4001)  # depth below the valence edge = r^2
    g = 4/np.sqrt(np.pi) * r**2 / kT**1.5 * w_ox(Delta - Eg - r**2)
    return k_max * Nv * simpson(g, x=r)


def both_bands(Delta, Eg):
    return n_s * k_et(Delta) + valence_rate(Delta, Eg)


assert both_bands(1.4, gap) < both_bands(1.1, gap) < both_bands(0.8, gap)
assert both_bands(1.4, 1.1) > both_bands(1.1, 1.1) > both_bands(0.8, 1.1)
valence_share = valence_rate(1.4, gap) / (n_s * k_et(1.4))
least_gap = brentq(lambda g: np.log(
    valence_rate(1.4, g) / (0.01 * n_s * k_et(1.4))), 1.2, 3.2)

# --- space charge from Poisson's equation, then the Helmholtz drop
u_end = V0 / kT


def hit(x, y):
    return y[0] - u_end


hit.terminal = True
sol = solve_ivp(lambda x, y: [y[1], 1 - np.exp(-y[0])], (0, 60),
                [1e-4, 1e-4], events=hit, rtol=1e-9, atol=1e-12)
u, du = sol.y_events[0][0]
assert abs(du / np.sqrt(2 * (u - 1 + np.exp(-u))) - 1) < 1e-4


def charge(V):                     # C/m^2
    return np.sqrt(2*eps_SI*C.e*Nd_SI*(V - kT*(1 - np.exp(-V/kT))))


def log_current_split(V_total, Delta_flat):
    V = brentq(lambda v: v + charge(v)/C_H - V_total, 1e-3, V_total)
    Delta = Delta_flat - charge(V) / C_H
    return np.log10(np.exp(-V / kT) * k_et(Delta))


V_all = V0 + charge(V0) / C_H
D_flat = 1.1 + charge(V0) / C_H
split_slope = 40 / (log_current_split(V_all - 0.02, D_flat)
                    - log_current_split(V_all + 0.02, D_flat))
C_sc = (charge(V0 + 1e-4) - charge(V0 - 1e-4)) / 2e-4
gamma = C_sc / (C_sc + C_H)
alpha = kT * np.log(k_et(1.101) / k_et(1.099)) / 0.002
split_formula = ideal_slope / (1 - gamma * (1 - alpha))
assert abs(split_slope - split_formula) < 0.03*(split_formula - ideal_slope)

# --- tunnelling through the parabolic depletion barrier (semiclassical)
# Rough estimate: the over-barrier current is taken as unchanged, and energy
# of motion along the surface is left out. The tunnelling shares hold only to
# a factor of about two, so the slope and rate ratio are rough as well, and
# the ratio is not directly comparable with k_et(1.4)/k_et(0.8).
E00 = C.hbar/2 * np.sqrt(Nd_SI / (mass_e * C.m_e * eps_SI))  # in eV


def wkb(y, V):                     # y = depth below the barrier top
    t = np.sqrt(y / V)
    return V / E00 * (t - (1 - y/V) * np.arctanh(t))


width = np.sqrt(2 * eps_SI * V0 / (C.e * Nd_SI))
y_test = 0.1
turn = width * (1 - np.sqrt(1 - y_test / V0))
action = quad(lambda z: 2*np.sqrt(2*mass_e*C.m_e*C.e*max(
    V0*(1 - z*turn/width)**2 - V0 + y_test, 0))/C.hbar*turn, 0, 1)[0]
assert abs(action / wkb(y_test, V0) - 1) < 1e-4


def over_barrier(Delta):
    x = np.linspace(0, 1.2, 6001)
    return simpson(np.exp(-x/kT) * w_ox(Delta + x), x=x) / kT


def under_barrier(V, Delta):
    y = np.linspace(0, V * (1 - 1e-9), 6001)
    return simpson(np.exp(y/kT - wkb(y, V)) * w_ox(Delta - y), x=y) / kT


def with_tunnel(V, Delta):
    return np.exp(-V/kT) * (over_barrier(Delta) + under_barrier(V, Delta))


tunnel_ratio = [under_barrier(V0, D) / over_barrier(D) for D in (0.8, 1.4)]
tunnel_slope = 100 / np.log10(with_tunnel(0.25, 1.1)/with_tunnel(0.35, 1.1))
tunnel_fall = with_tunnel(V0, 1.4) / with_tunnel(V0, 0.8)
assert abs(tunnel_slope / ideal_slope - 1) < 0.03 and tunnel_fall < 1

# --- quantised ligand vibration: overlaps from a displaced oscillator
quantum, lam_in = 0.2, 0.1
S = lam_in / quantum
a = np.diag(np.sqrt(np.arange(1, 60)), 1)
vals, vecs = np.linalg.eigh(a.T @ a + np.sqrt(S) * (a + a.T))
overlap = vecs[0, :12]**2
assert abs(overlap[1] - S * np.exp(-S)) < 1e-8


def k_vib(Delta):
    lo = lam - lam_in
    n = np.arange(12)
    return np.sum(overlap*np.exp(-(Delta - lo - n*quantum)**2/(4*lo*kT)))


vib_fall = k_vib(1.4) / k_vib(0.8)
plain_fall = k_et(1.4) / k_et(0.8)
assert plain_fall < vib_fall < 1

# --- other neglected effects
degeneracy = 100 * (1 - band_sum(bulk_gap, 1.0) / donors)
field = charge(V0) / eps_SI * 1e-8                 # MV/cm
supply = 100 * np.sqrt(C.k*T / (2*np.pi*mass_e*C.m_e))
state_shift = 1000 * C.e * 1e16 / C_H              # 1e12 states per cm^2
diffusion_limit = C.e * 1e-5 * c_ox / 0.01         # D cm^2/s, layer cm
assert k_max * c_ox < 1e-3 * supply
assert max(current(V0, D) for D in couples) < 0.01 * diffusion_limit

print(f"Temperature {T:.2f} K, kT {1000*kT:.2f} meV")
print(f"lambda {lam:.2f} eV, gap {gap:.1f} eV, permittivity {eps_r:.0f}")
print(f"Masses: electron {mass_e:.2f}, hole {mass_h:.2f} m_e")
print(f"Donors {donors:.1e} cm^-3, N_c {Nc:.2e} cm^-3")
print(f"k_max {k_max:.1e} cm^4/s, c_ox {c_ox:.2e} cm^-3")
print(f"Helmholtz capacitance {100*C_H:.0f} uF/cm^2")
print(f"Bulk edge minus Fermi level {bulk_gap:.3f} eV")
print(f"Band bending {V0:.2f} V, n_s {n_s:.2e} cm^-3")
print(f"Depletion width {width*1e9:.0f} nm")
print(f"kT ln10/e {ideal_slope:.2f} mV/decade")
for D, sl, k in zip(couples, slopes, k_list):
    print(f"Delta {D:.1f} eV: slope {sl:.2f} mV/dec, k_et {k:.2e} cm^4/s")
    print(f"  forward j {current(V0, D):.2e} A/cm^2, "
          f"reverse j {reverse_current(V0, D):.1e} A/cm^2")
    print(f"  closed-form k_et {k_closed(D):.2e} cm^4/s, "
          f"metal rate/plateau {metal(D):.4f}")
print(f"k_et peak at {peak:.4f} eV; lambda-1.5kT {lam-1.5*kT:.4f} eV")
print(f"k_et(1.4)/k_et(0.8) {plain_fall:.4f}")
print(f"Metal slope at drive 0: {metal_slope(0):.1f} mV/decade")
print(f"Metal slope at drive 0.4 eV: {metal_slope(0.4):.0f} mV/decade")
for W, p in shallow_peak.items():
    print(f"Filled depth {W:.1f} eV: rate peaks at drive {p:.3f} eV")
print(f"Valence/conduction current, Delta 1.4 eV: {valence_share:.1e}")
print(f"Gap for 1% valence share, Delta 1.4 eV: {least_gap:.2f} eV")
print(f"Gap 1.1 eV: total(1.4)/total(0.8) "
      f"{both_bands(1.4, 1.1)/both_bands(0.8, 1.1):.1e}")
print(f"Space-charge capacitance {100*C_sc:.4f} uF/cm^2")
print(f"Helmholtz share of potential change {100*gamma:.3f} %")
print(f"Slope with Helmholtz drop, Delta 1.1 eV: {split_slope:.2f} mV/dec")
print(f"Tunnelling energy E00 {1000*E00:.2f} meV")
print(f"Tunnel/over-barrier current, Delta 0.8 eV: {tunnel_ratio[0]:.2f}")
print(f"Tunnel/over-barrier current, Delta 1.4 eV: {tunnel_ratio[1]:.2f}")
print(f"Slope with tunnelling, Delta 1.1 eV: {tunnel_slope:.2f} mV/dec")
print(f"Rate ratio 1.4/0.8 eV with tunnelling {tunnel_fall:.4f}")
print(f"Vibration: quantum {quantum:.1f} eV, share of lambda {lam_in:.1f} eV")
print(f"Rate ratio 1.4/0.8 eV with vibration {vib_fall:.4f}")
print(f"Degeneracy error of density at flat band {degeneracy:.2f} %")
print(f"Surface field {field:.3f} MV/cm")
print(f"Transfer velocity {k_max*c_ox:.0f} cm/s, supply {supply:.1e} cm/s")
print(f"Edge shift per 1e12 cm^-2 surface charges {state_shift:.1f} mV")
print(f"Diffusion limit (1e-5 cm^2/s, 0.01 cm) {diffusion_limit:.1e} A/cm^2")
print(f"Ideal slope at 323.15 K {ideal_slope*323.15/T:.2f} mV/decade")
print("every check passed")
```

Running it gives:

```
Temperature 298.15 K, kT 25.69 meV
lambda 0.80 eV, gap 3.3 eV, permittivity 9
Masses: electron 0.25, hole 0.60 m_e
Donors 1.0e+16 cm^-3, N_c 3.11e+18 cm^-3
k_max 1.0e-17 cm^4/s, c_ox 6.02e+18 cm^-3
Helmholtz capacitance 20 uF/cm^2
Bulk edge minus Fermi level 0.147 eV
Band bending 0.30 V, n_s 8.49e+10 cm^-3
Depletion width 173 nm
kT ln10/e 59.16 mV/decade
Delta 0.5 eV: slope 59.16 mV/dec, k_et 4.38e-18 cm^4/s
  forward j 3.59e-07 A/cm^2, reverse j 4.6e-08 A/cm^2
  closed-form k_et 4.57e-18 cm^4/s, metal rate/plateau 0.0746
Delta 0.8 eV: slope 59.16 mV/dec, k_et 9.72e-18 cm^4/s
  forward j 7.96e-07 A/cm^2, reverse j 8.7e-13 A/cm^2
  closed-form k_et 1.00e-17 cm^4/s, metal rate/plateau 0.5000
Delta 1.1 eV: slope 59.16 mV/dec, k_et 2.53e-18 cm^4/s
  forward j 2.08e-07 A/cm^2, reverse j 1.9e-18 A/cm^2
  closed-form k_et 2.59e-18 cm^4/s, metal rate/plateau 0.9254
Delta 1.4 eV: slope 59.16 mV/dec, k_et 7.66e-20 cm^4/s
  forward j 6.27e-09 A/cm^2, reverse j 5.0e-25 A/cm^2
  closed-form k_et 7.78e-20 cm^4/s, metal rate/plateau 0.9980
k_et peak at 0.7620 eV; lambda-1.5kT 0.7615 eV
k_et(1.4)/k_et(0.8) 0.0079
Metal slope at drive 0: 118.3 mV/decade
Metal slope at drive 0.4 eV: 208 mV/decade
Filled depth 0.5 eV: rate peaks at drive 1.051 eV
Filled depth 1.0 eV: rate peaks at drive 1.305 eV
Valence/conduction current, Delta 1.4 eV: 2.5e-29
Gap for 1% valence share, Delta 1.4 eV: 2.12 eV
Gap 1.1 eV: total(1.4)/total(0.8) 3.2e+05
Space-charge capacitance 0.0482 uF/cm^2
Helmholtz share of potential change 0.241 %
Slope with Helmholtz drop, Delta 1.1 eV: 59.33 mV/dec
Tunnelling energy E00 1.24 meV
Tunnel/over-barrier current, Delta 0.8 eV: 0.48
Tunnel/over-barrier current, Delta 1.4 eV: 0.73
Slope with tunnelling, Delta 1.1 eV: 60.06 mV/dec
Rate ratio 1.4/0.8 eV with tunnelling 0.0108
Vibration: quantum 0.2 eV, share of lambda 0.1 eV
Rate ratio 1.4/0.8 eV with vibration 0.0543
Degeneracy error of density at flat band 0.11 %
Surface field 0.033 MV/cm
Transfer velocity 60 cm/s, supply 5.4e+06 cm/s
Edge shift per 1e12 cm^-2 surface charges 8.0 mV
Diffusion limit (1e-5 cm^2/s, 0.01 cm) 9.6e-04 A/cm^2
Ideal slope at 323.15 K 64.12 mV/decade
every check passed
```
